# Random Coulomb fields of dopants in an organic transport layer: a program that tests the result

```python
# Result under test: independent random charges e of density n in a medium of
# relative permittivity eps_r give a field magnitude F with the Holtsmark law,
#   scale F0 = 2 pi (4/15)^(2/3) C n^(2/3),   C = e/(4 pi eps0 eps_r).
# Symbols: b = F/F0; lengths in nm, potentials in V, fields in V/nm.
# 1 V/nm = 10 MV/cm = 1000 MV/m.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

MV_CM = 10.0
MV_M = 1000.0
density_cm3 = 1e19
n = density_cm3 * 1e-21            # per nm^3
eps_r = 3.0
spacing = 1.0                      # molecular spacing, nm
temperature = 300.0                # K
applied_voltage, layer_nm = 5.0, 100.0
depletion_voltage = 1.0


def coulomb_constant(permittivity):
    """Potential times distance of one charge e, in V nm."""
    return const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9


def holtsmark_scale(number_density, permittivity):
    prefactor = 2 * np.pi * (4 / 15) ** (2 / 3)
    return prefactor * coulomb_constant(permittivity) * number_density ** (2 / 3)


C = coulomb_constant(eps_r)
F0 = holtsmark_scale(n, eps_r)


# --- Integral over the position of one ion, with u = v^2 ---
def ion_integrand(v):
    u = v * v
    if u < 0.09:                   # series avoids cancellation
        return 2 * (1 / 6 - u**2 / 120 + u**4 / 5040)
    return 2 * (1 - np.sin(u) / u) / u**2


v_max = 12.0
ion_integral = quad(ion_integrand, 0, 0.3)[0]
ion_integral += quad(ion_integrand, 0.3, v_max, limit=1000)[0]
ion_integral += (2 / 3) * v_max ** (-3)      # non-oscillating tail
ion_closed = 4 / 15 * np.sqrt(2 * np.pi)
assert abs(ion_integral - ion_closed) < 1e-6

# --- Holtsmark density and cumulative probability from the transform ---
step = 1e-3
x = step * np.arange(1, 12001)
damping = np.exp(-x**1.5)


def holtsmark_density(b):
    return 2 * b / np.pi * step * np.sum(x * np.sin(b * x) * damping)


def holtsmark_cdf(b):
    kernel = (np.sin(b * x) - b * x * np.cos(b * x)) / x
    return 2 / np.pi * step * np.sum(kernel * damping)


b_grid = np.linspace(0, 100, 1001)
cdf_grid = np.array([holtsmark_cdf(b) for b in b_grid])
mode_b = minimize_scalar(lambda b: -holtsmark_density(b),
                         bounds=(0.5, 3), method="bounded").x
median_b = brentq(lambda b: holtsmark_cdf(b) - 0.5, 0.5, 10)
mean_b = 4 / np.pi * gamma(1 / 3)

# One near ion must account for the strong-field tail.
b_far = b_grid[-1]
tail_exact = 1 - cdf_grid[-1]
tail_one_ion = 4 * np.pi / 3 * n * (C / (b_far * F0)) ** 1.5
assert abs(tail_exact / tail_one_ion - 1) < 0.005
# Mean = integral of P(F > b F0); beyond the grid P falls as b^(-3/2).
mean_numeric = simpson(1 - cdf_grid, x=b_grid) + 2 * b_far * tail_exact
assert abs(mean_numeric - mean_b) < 2e-3

# --- Direct sampling: random ions, vector sum of Coulomb fields ---
rng = np.random.default_rng(20)
batches, batch_size, ions = 12, 5000, 200
short_pair = 0.2                   # nm, tests the point-dipole law
field_ions, field_core = [], []
field_pairs = {spacing: [], short_pair: []}


def random_directions(shape):
    vec = rng.standard_normal(shape + (3,))
    return vec / np.sqrt(np.einsum("...i,...i", vec, vec))[..., None]


for _ in range(batches):
    # Volumes reached by successive ions of a Poisson process.
    volume = np.cumsum(rng.exponential(1 / n, (batch_size, ions)), axis=1)
    r = (3 * volume / (4 * np.pi)) ** (1 / 3)
    position = r[..., None] * random_directions((batch_size, ions))
    each = -C * position / r[..., None] ** 3
    # Many weak far ions: Gaussian field with their exact variance.
    sigma = np.sqrt(4 * np.pi * n * C**2 / (3 * r[:, -1]))
    far = sigma[:, None] * rng.standard_normal((batch_size, 3))
    total = each.sum(axis=1)
    field_ions.append(total + far)
    allowed = (r >= spacing)[..., None]
    field_core.append((each * allowed).sum(axis=1) + far)
    hole_direction = random_directions((batch_size, ions))
    for length, store in field_pairs.items():
        hole = position + length * hole_direction
        dist = np.sqrt(np.einsum("...i,...i", hole, hole))
        store.append(total + (C * hole / dist[..., None] ** 3).sum(axis=1))

field_ions = np.concatenate(field_ions)
size_ions = np.linalg.norm(field_ions, axis=1)
size_core = np.linalg.norm(np.concatenate(field_core), axis=1)
pair_median = {length: np.median(np.linalg.norm(np.concatenate(s), axis=1))
               for length, s in field_pairs.items()}


def largest_cdf_gap(magnitudes, scale):
    ordered = np.sort(magnitudes) / scale
    empirical = (np.arange(ordered.size) + 0.5) / ordered.size
    return np.max(np.abs(empirical - np.interp(ordered, b_grid, cdf_grid)))


# Tolerances on the gaps are set by the finite number of samples.
gap_ions = largest_cdf_gap(size_ions, F0)
assert gap_ions < 0.01

# Independent holes: subtract the field of a second random set of charges.
half = len(field_ions) // 2
size_both = np.linalg.norm(field_ions[:half] - field_ions[half:], axis=1)
F0_both = holtsmark_scale(2 * n, eps_r)
gap_both = largest_cdf_gap(size_both, F0_both)
assert gap_both < 0.015

# Closest distance: the mean square becomes finite.
rms_core = np.sqrt(4 * np.pi * n * C**2 / spacing)
rms_sampled = np.sqrt(np.mean(size_core**2))
assert abs(rms_sampled / rms_core - 1) < 0.02

# Short ion-hole pairs: characteristic function exp(-g k).
strength = quad(lambda c: np.sqrt(1 + 3 * c * c), 0, 1)[0]
cauchy_median = brentq(
    lambda t: 2 / np.pi * (np.arctan(t) - t / (1 + t * t)) - 0.5, 0.5, 10)


def dipole_median(length):
    return cauchy_median * np.pi**2 / 3 * strength * n * C * length


assert abs(pair_median[short_pair] / dipole_median(short_pair) - 1) < 0.03
assert pair_median[spacing] < 0.6 * median_b * F0

# --- Depletion: holes removed, macroscopic field of the ions remains ---
gradient = const.e * n * 1e27 / (const.epsilon_0 * eps_r) * 1e-18  # V/nm^2
width = np.sqrt(2 * depletion_voltage / gradient)
depth = np.linspace(0, width, 2001)
voltage_back = simpson(gradient * depth, x=depth)
assert abs(voltage_back - depletion_voltage) < 1e-9
peak_depletion = gradient * width

# --- Worked example ---
r0 = (3 / (4 * np.pi * n)) ** (1 / 3)
one_ion_field = C / r0**2
assert abs(one_ion_field / F0 - 1) < 0.01
assert abs(F0 * MV_M - 58) < 0.5
kT = const.k * temperature / const.e
applied = applied_voltage / layer_nm


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("ion density n", density_cm3, "cm^-3")
show("relative permittivity", eps_r)
show("molecular spacing", spacing, "nm")
show("temperature", temperature, "K")
show("C = e/(4 pi eps0 eps_r)", C, "V nm")
show("n^(-1/3)", n ** (-1 / 3), "nm")
show("ion integral I, quadrature", ion_integral, "", 7)
show("ion integral I, closed form", ion_closed, "", 7)
show("prefactor F0/(C n^(2/3))", F0 / (C * n ** (2 / 3)), "", 5)
show("Holtsmark scale F0", F0 * MV_CM, "MV/cm")
show("Holtsmark scale F0", F0 * MV_M, "MV/m")
show("radius r0 of one-ion sphere", r0, "nm")
show("field of one ion at r0", one_ion_field * MV_CM, "MV/cm")
show("most probable F/F0", mode_b)
show("median F/F0", median_b)
show("mean F/F0, formula", mean_b)
show("mean F/F0, quadrature", mean_numeric)
show("most probable field", mode_b * F0 * MV_CM, "MV/cm", 3)
show("median field", median_b * F0 * MV_CM, "MV/cm", 3)
show("mean field", mean_b * F0 * MV_CM, "MV/cm", 3)
show("share of points with F > F0", 100 * (1 - holtsmark_cdf(1.0)), "%", 3)
show("P(F > 100 F0), Holtsmark", tail_exact)
show("P(F > 100 F0), one near ion", tail_one_ion)
show("number of sampled points", len(size_ions), "", 6)
show("sampled median field", np.median(size_ions) * MV_CM, "MV/cm", 3)
show("largest gap in cumulative probability", gap_ions, "", 2)
show("same gap with independent holes", gap_both, "", 2)
show("applied voltage", applied_voltage, "V")
show("layer thickness", layer_nm, "nm")
show("applied field", applied * MV_CM, "MV/cm", 3)
show("energy step e F0 x spacing", F0 * spacing, "eV", 3)
show("thermal energy kT", kT, "eV", 3)
show("share of points within 1 spacing of an ion",
     100 * (1 - np.exp(-4 * np.pi / 3 * n * spacing**3)), "%", 3)
show("median field with closest distance",
     np.median(size_core) * MV_CM, "MV/cm", 3)
show("rms field with closest distance, formula", rms_core * MV_CM, "MV/cm", 3)
show("rms field with closest distance, sampled",
     rms_sampled * MV_CM, "MV/cm", 3)
show("F0 with independent trapped holes", F0_both * MV_CM, "MV/cm", 3)
show("ion-hole pair length", spacing, "nm")
show("ion-hole binding energy", C / spacing, "eV", 3)
show("binding energy / kT", C / spacing / kT, "", 3)
show("median field of bound pairs, sampled",
     pair_median[spacing] * MV_CM, "MV/cm", 3)
show("median field of bound pairs, point dipoles",
     dipole_median(spacing) * MV_CM, "MV/cm", 3)
show("short test pair length", short_pair, "nm")
show("short-pair median, sampled",
     pair_median[short_pair] * MV_CM, "MV/cm", 3)
show("short-pair median, point dipoles",
     dipole_median(short_pair) * MV_CM, "MV/cm", 3)
show("F0 if half the dopants are ionized",
     holtsmark_scale(n / 2, eps_r) * MV_CM, "MV/cm", 3)
show("F0 if permittivity is 4",
     holtsmark_scale(n, 4.0) * MV_CM, "MV/cm", 3)
show("depletion voltage", depletion_voltage, "V")
show("depletion width", width, "nm", 3)
show("peak depletion field", peak_depletion * MV_CM, "MV/cm", 3)
print("done: every assertion held")
```

Output:

```
ion density n: 1e+19 cm^-3
relative permittivity: 3
molecular spacing: 1 nm
temperature: 300 K
C = e/(4 pi eps0 eps_r): 0.48 V nm
n^(-1/3): 4.642 nm
ion integral I, quadrature: 0.6684342
ion integral I, closed form: 0.6684342
prefactor F0/(C n^(2/3)): 2.6031
Holtsmark scale F0: 0.5799 MV/cm
Holtsmark scale F0: 57.99 MV/m
radius r0 of one-ion sphere: 2.879 nm
field of one ion at r0: 0.5789 MV/cm
most probable F/F0: 1.608
median F/F0: 2.148
mean F/F0, formula: 3.411
mean F/F0, quadrature: 3.411
most probable field: 0.932 MV/cm
median field: 1.25 MV/cm
mean field: 1.98 MV/cm
share of points with F > F0: 89.1 %
P(F > 100 F0), Holtsmark: 0.0009999
P(F > 100 F0), one near ion: 0.0009974
number of sampled points: 60000
sampled median field: 1.25 MV/cm
largest gap in cumulative probability: 0.0035
same gap with independent holes: 0.0054
applied voltage: 5 V
layer thickness: 100 nm
applied field: 0.5 MV/cm
energy step e F0 x spacing: 0.058 eV
thermal energy kT: 0.0259 eV
share of points within 1 spacing of an ion: 4.1 %
median field with closest distance: 1.21 MV/cm
rms field with closest distance, formula: 1.7 MV/cm
rms field with closest distance, sampled: 1.7 MV/cm
F0 with independent trapped holes: 0.921 MV/cm
ion-hole pair length: 1 nm
ion-hole binding energy: 0.48 eV
binding energy / kT: 18.6
median field of bound pairs, sampled: 0.486 MV/cm
median field of bound pairs, point dipoles: 0.494 MV/cm
short test pair length: 0.2 nm
short-pair median, sampled: 0.0986 MV/cm
short-pair median, point dipoles: 0.0987 MV/cm
F0 if half the dopants are ionized: 0.365 MV/cm
F0 if permittivity is 4: 0.435 MV/cm
depletion voltage: 1 V
depletion width: 5.76 nm
peak depletion field: 3.47 MV/cm
done: every assertion held
```
